# Why a Metal Crystal with Unlike Facets Has an Outside Field: a program that tests the result

```python
"""
Result under test: a neutral metal crystal with facets of work functions W1, W2
has outside potentials phi1 - phi2 = (W2 - W1)/e just above those facets, so an
electric field must exist outside it.
Symbols: W work function, D dipole step in electron energy at a facet,
phi electrostatic potential, sigma surface charge density, L cube edge,
F slope of electron potential energy in the vacuum of a periodic slab cell.
Part A: cube with dipole sheets; charge found from a uniform interior only.
Part B: quantum jellium slab with two unlike faces, isolated and periodic.
Cube units: nm, V, eV, elementary charges. Slab units: Hartree atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

# ---------------------------------------------------------------- Part A
L = 100.0
W_top, W_side, fermi = 4.5, 4.9, 5.0
dW = W_side - W_top
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # V nm
eps0 = 1 / (4 * np.pi * coulomb)                       # e/(V nm)
n_side = 18
grade = L / 2 * np.linspace(0, 1, n_side // 2 + 1) ** 2.5
edges = np.concatenate([-L / 2 + grade, (L / 2 - grade)[::-1][1:]])
mids = (edges[1:] + edges[:-1]) / 2
widths = np.diff(edges)
faces = [(axis, sign) for axis in range(3) for sign in (-1, 1)]


def face_integrals(points, axis, sign):
    """Integral of 1/r over each panel, and signed solid angle of the face."""
    b, c = [k for k in range(3) if k != axis]
    x = (edges[None, :] - points[:, b, None])[:, :, None]
    y = (edges[None, :] - points[:, c, None])[:, None, :]
    height = points[:, axis] - sign * L / 2
    z = np.abs(height)[:, None, None]
    r = np.sqrt(x**2 + y**2 + z**2)
    angle = np.arctan2(x * y, z * r)
    g = (x * np.arcsinh(y / np.hypot(x, z))
         + y * np.arcsinh(x / np.hypot(y, z)) - z * angle)
    panels = np.diff(np.diff(g, axis=1), axis=2).reshape(len(points), -1)
    omega = (angle[:, -1, -1] - angle[:, 0, -1]
             - angle[:, -1, 0] + angle[:, 0, 0])
    return panels, np.where(height * sign > 1e-9, -omega, omega)


def influence(points):
    parts = [face_integrals(points, a, s) for a, s in faces]
    charge_part = coulomb * np.hstack([p[0] for p in parts])
    dipole_part = np.column_stack([p[1] for p in parts]) / (4 * np.pi)
    return charge_part, dipole_part


centres = []
for axis, sign in faces:
    u1, u2 = np.meshgrid(mids, mids, indexing="ij")
    p = np.empty((n_side**2, 3))
    b, c = [k for k in range(3) if k != axis]
    p[:, axis], p[:, b], p[:, c] = sign * L / 2, u1.ravel(), u2.ravel()
    centres.append(p)
centres = np.vstack(centres)
areas = np.tile(np.outer(widths, widths).ravel(), 6)

W_faces = np.array([W_top if a == 2 else W_side for a, s in faces])
steps = W_faces + fermi
A, B = influence(centres)
m = len(centres)
system = np.zeros((m + 1, m + 1))
system[:m, :m] = A
system[:m, m] = -1.0
system[m, :m] = areas
rhs = np.zeros((m + 1, 3))
rhs[:m, 0] = -B @ steps                    # facets with unlike W, neutral
rhs[:m, 1] = -B @ np.full(6, steps[0])     # control: all facets alike
rhs[m, 2] = 1.0                            # one extra elementary charge
solution = np.linalg.solve(system, rhs)
sigma, phi_in = solution[:m, 0], solution[m, 0]
charging = solution[m, 2]


def potential(points):
    a, b = influence(np.atleast_2d(np.array(points, float)))
    return a @ sigma + b @ steps


# The interior is uniform away from the points where this was imposed.
rng = np.random.default_rng(1)
inside = potential(rng.uniform(-35, 35, (40, 3)))
assert np.max(np.abs(inside - phi_in)) < 0.01 * dW
# Without charge transfer the interior would not be an equipotential.
_, frozen = influence(np.array([[0, 0, 40.0], [40.0, 0, 0]]))
frozen_drop = abs(np.diff(frozen @ steps)[0])
assert frozen_drop > 0.05
# Alike facets need no charge.
assert np.max(np.abs(solution[:m, 1])) < 1e-6 * np.max(np.abs(sigma))

# Outside potential difference; tolerance covers the finite panel size.
near = 0.01
phi_top, phi_side = potential([[0, 0, L / 2 + near], [L / 2 + near, 0, 0]])
outside_work = phi_top - phi_side
loop_sum = W_top + outside_work - W_side
assert abs(outside_work - dW) < 0.02 * dW
away = 5.0
phi_top5, phi_side5 = potential([[0, 0, L / 2 + away], [L / 2 + away, 0, 0]])

# Removal to infinity costs the mean of the six work functions.
W_inf = phi_in - fermi
assert abs(W_inf - W_faces.mean()) < 1e-3

# Charge signs and the field at the centre of a top facet.
sig = sigma.reshape(6, n_side, n_side)
area = np.outer(widths, widths)
top, side = faces.index((2, 1)), faces.index((0, 1))
inner = slice(2, -2)
rim = edges[2] + L / 2
q_top = np.sum((sig[top] * area)[inner, inner])
q_side = np.sum((sig[side] * area)[inner, inner])
assert q_top > 0 > q_side
mid = n_side // 2
sigma_mid = sig[top][mid - 1:mid + 1, mid - 1:mid + 1].mean()
pair = potential([[0, 0, L / 2 + 0.5], [0, 0, L / 2 + 1.5]])
E_mid = pair[0] - pair[1]
assert abs(E_mid - sigma_mid / eps0) < 0.10 * E_mid   # coarse central panels

# Field beside an edge between unlike facets; tolerance covers panels and the finite cube.
r_edge, da = 2.0, 0.1
ring = [[L / 2 + r_edge * np.cos(a), 0, L / 2 + r_edge * np.sin(a)]
        for a in (np.pi / 4 - da, np.pi / 4 + da)]
lo, hi = potential(ring)
E_edge = (hi - lo) / (2 * da * r_edge)
E_edge_formula = 2 * dW / (3 * np.pi * r_edge)
assert abs(E_edge / E_edge_formula - 1) < 0.10

# A cube's charging voltage lies between those of its two bounding spheres.
assert coulomb / (L * np.sqrt(3) / 2) < charging < coulomb / (L / 2)

# ---------------------------------------------------------------- Part B
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
h, thick, smear, r_s = 0.25, 24.0, 2.0, 3.0
n0 = 3 / (4 * np.pi * r_s**3)
k_f = (3 * np.pi**2 * n0) ** (1 / 3)


def slab(gap, periodic):
    """Self-consistent electrons; returns electrostatic energy and Fermi level."""
    size = int(round((thick + gap) / h))
    x = (np.arange(size) + 0.5) * h - gap / 2
    back = n0 * np.clip((thick + smear - x) / (2 * smear), 0, 1) * (x > 0)
    lap = (np.diag(np.full(size, -2.0)) + np.diag(np.ones(size - 1), 1)
           + np.diag(np.ones(size - 1), -1))
    if periodic:
        lap[0, -1] = lap[-1, 0] = 1.0
    else:
        lap[0, 0] = lap[-1, -1] = -1.0     # no field at either far end
    lap /= h**2
    u = -0.2 * back / n0
    vx = -np.cbrt(3 * back / np.pi)
    sheet = back.sum() * h
    hop = np.full(size - 1, -0.5 / h**2)
    change = 1.0
    for _ in range(400):
        e, psi = eigh_tridiagonal(1 / h**2 + u + vx, hop, select="i",
                                  select_range=(0, 13))
        for k in range(1, 15):
            mu = (np.pi * sheet + e[:k].sum()) / k
            if k == 14 or mu <= e[k]:
                break
        n = psi[:, :k] ** 2 @ (mu - e[:k]) / (np.pi * h)
        response = n * k_f / (np.pi**2 * n0)
        du = np.linalg.solve(lap - 4 * np.pi * np.diag(response),
                             4 * np.pi * (back - n) - lap @ u)
        dv = -np.cbrt(3 * n / np.pi) - vx
        change = max(np.max(np.abs(du)), np.max(np.abs(dv)))
        if change < 1e-9:
            break
        u = u + 0.4 * du
        vx = vx + 0.4 * dv
    assert change < 1e-7, "slab not self-consistent"
    return u, mu


u_iso, mu_iso = slab(40.0, False)
W_sharp = (u_iso[0] - mu_iso) * hartree
W_smeared = (u_iso[-1] - mu_iso) * hartree
dW_slab = W_smeared - W_sharp
assert abs(dW_slab) > 0.02
gaps, slopes = (40.0, 80.0), []
for gap in gaps:
    u_per, _ = slab(gap, True)
    slopes.append((u_per[5] - u_per[-6]) / (11 * h))
dW_fields = -(gaps[1] - gaps[0]) / (1 / slopes[1] - 1 / slopes[0]) * hartree
assert abs(dW_fields / dW_slab - 1) < 0.01
offset = gaps[0] + dW_slab / hartree / slopes[0]

# ------------------------------------------------- sizes of neglected effects
T = 300.0
kT = sc.k * T / sc.e
image = coulomb / (4 * away)
density = (2 * sc.m_e * fermi * sc.e) ** 1.5 / (3 * np.pi**2 * sc.hbar**3)
screen = np.sqrt(2 * sc.epsilon_0 * fermi / (3 * density * sc.e)) * 1e9
richardson = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3 * 1e-4
log_j = np.log10(richardson * T**2) - W_top / kT / np.log(10)
B_iron = 2.0
zeeman = sc.physical_constants["Bohr magneton in eV/T"][0] * B_iron
debye = 1e-21 / sc.c
sites, p_ads = 1e19, 0.1
ads_shift = p_ads * debye * sites / sc.epsilon_0
pressure, mass = 1e-9, 28.0
flux = pressure * sc.torr / np.sqrt(2 * np.pi * mass * sc.atomic_mass * sc.k * T)

print(f"Cube edge: {L:.0f} nm")
print(f"W of 2 end facets {{001}}: {W_top:.2f} eV")
print(f"W of 4 side facets {{110}}: {W_side:.2f} eV")
print(f"Chosen Fermi energy: {fermi:.2f} eV")
print(f"Dipole steps if bulk exchange-correlation is ignored, end and side: {W_top+fermi:.2f}, {W_side+fermi:.2f} eV")
print(f"Predicted outside potential difference: {dW:.3f} V")
print(f"Computed, {near} nm above facet centres: {outside_work:.4f} V")
print(f"Computed, {away:.0f} nm above facet centres: {phi_top5-phi_side5:.4f} V")
print(f"Potential just outside end facet: {phi_top:.4f} V")
print(f"Potential just outside side facet: {phi_side:.4f} V")
print(f"Sum of work round closed path: {loop_sum:.4f} eV")
print(f"Interior drop if charge were frozen: {frozen_drop:.4f} V")
print(f"Largest interior deviation found: {np.max(np.abs(inside-phi_in)):.1e} V")
print(f"Work to infinity, computed: {W_inf:.4f} eV")
print(f"Mean of six work functions: {W_faces.mean():.4f} eV")
print(f"Rim left out of facet charges: {rim:.2f} nm")
print(f"Charge on one end facet: {q_top:.2f} e")
print(f"Charge on one side facet: {q_side:.2f} e")
print(f"Charge density at end-facet centre: {sigma_mid:.2e} e/nm2")
print(f"Field scale dW/(e L): {10*dW/L:.4f} MV/cm")
print(f"Field above end-facet centre: {10*E_mid:.4f} MV/cm")
print(f"Same field from charge density: {10*sigma_mid/eps0:.4f} MV/cm")
print(f"Field {r_edge:.0f} nm from edge, computed: {10*E_edge:.3f} MV/cm")
print(f"Field {r_edge:.0f} nm from edge, formula: {10*E_edge_formula:.3f} MV/cm")
print(f"Slab density parameter r_s: {r_s:.1f} bohr")
print(f"Slab thickness: {thick*bohr:.3f} nm")
print(f"Width of smeared background edge: {2*smear*bohr:.3f} nm")
print(f"Slab W, sharp face: {W_sharp:.4f} eV")
print(f"Slab W, smeared face: {W_smeared:.4f} eV")
print(f"Slab W difference, smeared - sharp: {dW_slab:.4f} eV")
for gap, f in zip(gaps, slopes):
    print(f"Periodic gap {gap*bohr:.3f} nm: F = {f*hartree/bohr:.5f} eV/nm")
print(f"W difference from the two fields: {dW_fields:.4f} eV")
print(f"Gap offset d0: {offset*bohr:.3f} nm")
print(f"Image energy size at {away:.0f} nm: {image:.4f} eV")
print(f"Charging voltage per electron: {charging:.4f} V")
print(f"Thermal energy at {T:.0f} K: {kT:.4f} eV")
print(f"Screening length in metal: {screen:.4f} nm")
print(f"Drop in metal {r_edge:.0f} nm from edge: {1e3*E_edge*screen:.2f} mV")
print(f"log10 of thermal emission in A/cm2: {log_j:.1f}")
print(f"Magnetic energy at rough {B_iron:.0f} T: {1e3*zeeman:.3f} meV")
print(f"Adsorbate dipole chosen: {p_ads:.1f} debye")
print(f"Adsorbate density chosen: {sites*1e-4:.1e} per cm2")
print(f"Adsorbate shift of W: {ads_shift:.3f} eV")
print(f"Gas pressure chosen: {pressure:.0e} Torr, mass {mass:.0f} u")
print(f"Time for one layer if all stick: {sites/flux:.0f} s")
print("PASS")
```

Output:

```
Cube edge: 100 nm
W of 2 end facets {001}: 4.50 eV
W of 4 side facets {110}: 4.90 eV
Chosen Fermi energy: 5.00 eV
Dipole steps if bulk exchange-correlation is ignored, end and side: 9.50, 9.90 eV
Predicted outside potential difference: 0.400 V
Computed, 0.01 nm above facet centres: 0.4002 V
Computed, 5 nm above facet centres: 0.3628 V
Potential just outside end facet: 0.2668 V
Potential just outside side facet: -0.1334 V
Sum of work round closed path: 0.0002 eV
Interior drop if charge were frozen: 0.0923 V
Largest interior deviation found: 2.0e-05 V
Work to infinity, computed: 4.7667 eV
Mean of six work functions: 4.7667 eV
Rim left out of facet charges: 1.16 nm
Charge on one end facet: 6.89 e
Charge on one side facet: -3.44 e
Charge density at end-facet centre: 2.81e-04 e/nm2
Field scale dW/(e L): 0.0400 MV/cm
Field above end-facet centre: 0.0502 MV/cm
Same field from charge density: 0.0508 MV/cm
Field 2 nm from edge, computed: 0.418 MV/cm
Field 2 nm from edge, formula: 0.424 MV/cm
Slab density parameter r_s: 3.0 bohr
Slab thickness: 1.270 nm
Width of smeared background edge: 0.212 nm
Slab W, sharp face: 2.4536 eV
Slab W, smeared face: 2.1352 eV
Slab W difference, smeared - sharp: -0.3184 eV
Periodic gap 2.117 nm: F = 0.16561 eV/nm
Periodic gap 4.233 nm: F = 0.07883 eV/nm
W difference from the two fields: -0.3184 eV
Gap offset d0: 0.194 nm
Image energy size at 5 nm: 0.0720 eV
Charging voltage per electron: 0.0218 V
Thermal energy at 300 K: 0.0259 eV
Screening length in metal: 0.0602 nm
Drop in metal 2 nm from edge: 2.52 mV
log10 of thermal emission in A/cm2: -68.6
Magnetic energy at rough 2 T: 0.116 meV
Adsorbate dipole chosen: 0.1 debye
Adsorbate density chosen: 1.0e+15 per cm2
Adsorbate shift of W: 0.377 eV
Gas pressure chosen: 1e-09 Torr, mass 28 u
Time for one layer if all stick: 2609 s
PASS
```
